# Threshold shift from one trapped electron: plate law and edge correction

## Result

A field-effect transistor has gated area $A=LW$ and gate-insulator capacitance per area $C$. One electron, trapped at the interface between insulator and channel and spread uniformly over $A$, raises the threshold voltage of an n-channel device by

$$
\Delta V_T=\frac{e}{CA},\qquad C=\frac{3.9\,\varepsilon_0}{\mathrm{EOT}} .
$$

Here $e>0$, and EOT, the equivalent oxide thickness, is the thickness of SiO$_2$ that has the same capacitance per area as the real insulator. For 10 nm by 20 nm and EOT = 1 nm the shift is 23.2 mV.

This plate law is the leading term for lateral sizes much larger than the physical insulator thickness $d$ and than $\kappa_b\,\mathrm{EOT}/3.9$, where $\kappa_b$ is the relative permittivity below the charge. Field lines that leave sideways reduce it. For a wide gate, an empty channel, and one permittivity above and below the charge, the mean shift is

$$
\bar V\simeq\frac{e}{CA}\left[1-\frac{d\,\Lambda}{\pi A}\right],
$$

$$
\Lambda=2W\ln\frac{A}{d(W+S)}+2L\ln\frac{A}{d(L+S)}+4S-L-W,
$$

with $S=\sqrt{L^2+W^2}$. The correction is of relative order $(d/L)\ln(L/d)$ at fixed aspect ratio, when the medium below the charge is unbounded; a back gate cuts off the logarithm. For a 10 nm gate it is not small.

## The leading term

Threshold is defined here as the gate voltage $V_G$ at which the channel reaches a chosen electron density. The gate is a metal held by a voltage source, and a distant back gate is grounded. In the plate model all quantities vary along the depth alone.

Compare the device with and without the trapped sheet at the same channel density. In this model the density fixes the potential $\phi$ of the electron plane. The back gate is unchanged, so the field below the electron plane is unchanged too. Gauss's law at the plane then fixes the field between the plane and the interface, and hence the interface potential $\psi$.

Let $C_1$ be the capacitance per area between interface and electron plane. Gauss's law at the interface reads

$$
C(\psi-V_G)+C_1(\psi-\phi)=\sigma .
$$

Without the trap $\sigma=0$; with it $\sigma=-e/A$. Since $\psi$ and $\phi$ are the same in both cases, subtracting the two equations leaves

$$
-C\,\Delta V_T=-\frac{e}{A}
\quad\Longrightarrow\quad
\Delta V_T=\frac{e}{CA}.
$$

The shift is positive because the gate must supply a charge $+e$ to balance the trapped electron. The effective mass, the density chosen for threshold and the back-gate capacitance have dropped out, because the comparison is made at fixed channel density.

### Where the charge must sit

The phrase "charge on the gate" needs care. Suppose the sheet lies inside the insulator, and let $C_a$ be the capacitance per area between gate and sheet. At fixed channel density the potential and field at the interface are fixed. With no other charge between sheet and interface, the potential of the sheet is fixed as well. Gauss's law at the sheet gives $C_a\Delta V_T=e/A$. Because $C_a=3.9\varepsilon_0/\mathrm{EOT}_a$, where $\mathrm{EOT}_a$ counts the part between gate and sheet,

$$
\Delta V_T=\frac{\mathrm{EOT}_a}{\mathrm{EOT}}\,\frac{e}{CA}.
$$

The shift falls to zero as the sheet approaches the gate electrode. An electron on the gate metal is part of the charge that the voltage source controls. The estimate of 23 mV therefore belongs to charge spread over the gated area at the channel interface.

## The example in numbers

The capacitance per area for EOT = 1 nm is 3.453 µF/cm², and the area is 200 nm². The gate capacitance is their product, 6.906 aF. Hence

$$
\Delta V_T=\frac{1.602\times10^{-19}\ \mathrm{C}}{6.906\times10^{-18}\ \mathrm{F}}
=0.0232\ \mathrm{V}.
$$

One electron on this area is a sheet density of $5.0\times10^{11}$ cm$^{-2}$.

The channel is taken as SnO$_2$, 2 nm thick, with rough typical values: mass $0.3\,m_e$ and relative permittivity 12. The electrons lie in its central plane. The insulator is a generic film of relative permittivity $\kappa=20$, so its physical thickness is $d=20/3.9=5.13$ nm. Below the channel are 20 nm of SiO$_2$ and the back gate.

A numerical solution of the layered Poisson problem, with Fermi–Dirac occupation of one two-dimensional band, also gives 23.20 mV. This was tested for three insulator stacks of equal EOT, masses of $0.2\,m_e$ and $0.4\,m_e$, and threshold densities of $10^{11}$ and $10^{13}$ cm$^{-2}$. All twelve shifts agreed with the formula to within one part in a million.

A sheet halfway through the insulator gives 11.60 mV. In a mixed stack, with 0.7 of the EOT between gate and sheet, the shift is 16.24 mV, although that part makes up more than nine tenths of the physical thickness. The weight is the electrical thickness.

### A trap behind the channel

If the electron sits at the rear face of the channel, its field passes through half the channel as well. Let $C_1$ now also denote the equal capacitance between electron plane and rear face, and $C_2$ that between rear face and back gate. With $\phi$ fixed, Gauss's law at the rear face gives the change of its potential $\psi_r$:

$$
(C_1+C_2)\,\delta\psi_r=-\frac eA .
$$

From gate to electron plane the series capacitance is $C_g$, with $1/C_g=1/C+1/C_1$. The charge in the plane is fixed, so $-C_g\Delta V_T-C_1\delta\psi_r=0$, and

$$
\Delta V_T=\frac eA\,\frac{C_1}{C_1+C_2}\left(\frac1C+\frac1{C_1}\right).
$$

Here $C_1=12\varepsilon_0/(1\ \mathrm{nm})=10.63$ µF/cm² and $C_2=3.9\varepsilon_0/(20\ \mathrm{nm})=0.173$ µF/cm². The factors are 0.984 and $1+3.453/10.63=1.325$, so the shift is $23.20\times0.984\times1.325=30.25$ mV. The rear trap counts for more because it is farther from the gate, while the back gate is too distant to take much of its field. Unlike the interface result, this value depends on where the electrons lie in the channel. With a wave function confined between hard walls and mass $0.3\,m_e$ it is 30.2 mV at $10^{11}$ cm$^{-2}$ and 29.9 mV at $10^{13}$ cm$^{-2}$.

## What the shift does at fixed gate voltage

Now hold $V_G$ fixed instead of the density. In the dilute limit the channel's own charge is negligible and $\phi$ follows the gate with a coupling

$$
\alpha=\frac{C_g}{C_g+C_b},\qquad \frac1{C_b}=\frac1{C_1}+\frac1{C_2}.
$$

The interface trap acts like a gate voltage lowered by $\Delta V_T$. With Boltzmann occupation the density changes by the factor

$$
\frac{n}{n_0}=\exp\left(-\frac{\alpha e\Delta V_T}{kT}\right).
$$

At 300 K, $kT/e=25.85$ mV and $\alpha=0.939$, so the factor is $\exp(-0.939\times23.20/25.85)=0.431$. In the plate model one electron more than halves the carrier density. With lateral spreading it does less: in the layered stack under a wide gate the mean density over the gated area falls, for the spread charge, to about 0.67 with the high-permittivity film and 0.62 with 1 nm of SiO$_2$, and for a point electron, with either film, to about 0.65 at its most effective position and 0.73 averaged over position.

At a density of $n_0=10^{11}$ cm$^{-2}$ the electrons that leave the channel partly offset the trap:

$$
\delta\phi=-\alpha\Delta V_T+\frac{e(n_0-n)}{C_g+C_b}.
$$

With Boltzmann occupation this gives $n/n_0=0.483$; the numerical solution, with Fermi–Dirac occupation, gives 0.487 instead of 0.431. This density corresponds to 0.20 electrons in the gated area, so it can only be an average, and the feedback term is a mean-field estimate in which a fraction of an electron screens itself. The charging energy $e^2/[(C_g+C_b)A]$ is $1.1\,kT$. If the area is treated as closed, with integer occupation and Boltzmann weights, the ratio is 0.465 in place of 0.483.

## The first correction

### From a point charge to the plate law

The plate model assumes that all field lines run vertically. To see what this costs, start from Coulomb's law. Place a point electron at distance $d$ below a wide, grounded metal plane, in a medium of relative permittivity $\kappa$ that also fills the space below. The plane is represented by an image of opposite charge at distance $2d$ from the electron. At lateral distance $r$ from the electron, in its own plane, the size of the potential is

$$
\varphi(r)=K g(r),\quad
K=\frac{e}{4\pi\varepsilon_0\kappa},\quad
g(r)=\frac1r-\frac1{\sqrt{r^2+4d^2}} .
$$

Its integral over the plane is

$$
2\pi K\int_0^\infty r\,g\,dr
=2\pi K\Big[r-\sqrt{r^2+4d^2}\Big]_0^\infty
=4\pi Kd=\frac{ed}{\varepsilon_0\kappa}.
$$

The bracket tends to zero at large $r$ and equals $-2d$ at $r=0$. Since $C=\varepsilon_0\kappa/d$, division by $A$ gives $e/(CA)$. The plate law thus credits the area $A$ with the whole potential, including the part that lies outside it.

For the finite rectangle, spread the charge uniformly and average the potential over the same rectangle. Two points with separation $(u,v)$ can be placed in it in $(L-|u|)(W-|v|)$ ways, the overlap area of the rectangle and its displaced copy. Therefore

$$
\bar V=\frac{K}{A^2}\int_{-L}^{L}\!du\int_{-W}^{W}\!dv\,(L-|u|)(W-|v|)\,g(r).
$$

In this geometry, with an empty channel and no back gate, raising the gate voltage by $\delta$ raises the potential everywhere by $\delta$. So $\bar V$ is the gate voltage that restores the mean potential.

### Expansion for a large rectangle

Multiply out the product: $A-W|u|-L|v|+|u||v|$. Call the four resulting integrals, with their signs, $I_1$ to $I_4$. At large $r$, $g\simeq2d^2/r^3$.

**First term.** The full plane gives $4\pi dA$. The part outside must be removed. In polar coordinates the boundary is $R(\theta)=L/\cos\theta$ up to the corner angle $\theta_c$, with $\tan\theta_c=W/L$, and $R=W/\sin\theta$ beyond it. Since $\int_R^\infty r^{-2}dr=1/R$,

$$
\int_{\rm out}\frac{d^2r}{r^3}
=4\left[\frac{\sin\theta_c}{L}+\frac{\cos\theta_c}{W}\right]
=\frac{4S}{A},
$$

where $\sin\theta_c=W/S$ and $\cos\theta_c=L/S$. Thus $I_1\simeq4\pi dA-8d^2S$.

**Second and third terms.** The radial integral is elementary:

$$
\int_0^R r^2g\,dr=\frac{R^2}{2}-\frac{R\sqrt{R^2+4d^2}}2+2d^2\,\mathrm{arsinh}\frac{R}{2d}
\simeq d^2\left[2\ln\frac Rd-1\right].
$$

The logarithm comes from the $1/r^3$ tail. The angular integral, split at $\theta_c$ and integrated by parts, is

$$
\int_0^{\pi/2}\cos\theta\,\ln R\,d\theta
=1+\ln W-\mathrm{arsinh}\frac WL
=1+\ln\frac{A}{W+S}.
$$

In detail, the range below $\theta_c$ gives $\sin\theta_c(\ln L-\ln\cos\theta_c+1)-\mathrm{arsinh}(W/L)$, and the range above gives $(1-\sin\theta_c)(\ln W+1)+\sin\theta_c\ln\sin\theta_c$. In the sum the terms in $\sin\theta_c$ cancel, because $\ln\tan\theta_c=\ln(W/L)$. With four quadrants,

$$
I_2\simeq-4Wd^2\left[2\ln\frac{A}{d(W+S)}+1\right],
$$

and $I_3$ follows by exchanging $L$ and $W$.

**Fourth term.** Here the tail form of $g$ suffices at this order:

$$
I_4\simeq8d^2\int_0^{\pi/2}\sin\theta\cos\theta\,R\,d\theta
=8d^2(L+W-S).
$$

The integral is $L(1-\cos\theta_c)+W(1-\sin\theta_c)$, and $(L^2+W^2)/S=S$.

Adding the four terms gives $4\pi dA-4d^2\Lambda$, with the $\Lambda$ stated at the start. Dividing by $4\pi dA$, the plate value, gives the fraction

$$
F=\frac{\bar V}{e/(CA)}\simeq1-\frac{d\Lambda}{\pi A}.
$$

The leading part of the loss is $(d/\pi)(P/A)\ln(L/d)$, where $P=2(L+W)$ is the perimeter. It is an edge effect.

The next term comes from small $r$ in $I_4$, where the tail form fails. The radial integral there is $\int_0^R r^3g\,dr\simeq2d^2R-16d^3/3$. The constant adds $-32d^3/3$ to $I_4$, hence $-8d^2/(3\pi A)$ to $F$. What remains is of relative order $(d/L)^3$ at fixed aspect ratio.

### Numbers for $W=2L$

Inserting $A=2L^2$ and $S=\sqrt5\,L$, with both terms kept,

$$
F\simeq1-\frac dL\left(0.955\ln\frac Ld+0.315\right)-0.424\frac{d^2}{L^2}.
$$

For 1 nm of SiO$_2$ and $L=10$ nm, $d/L=0.1$. The first correction is $0.1\times(2.199+0.315)=0.251$ and the next is 0.004, so $F=0.744$. Direct integration gives 0.744 as well, a mean shift of 17.3 mV.

For the high-permittivity film, $d/L=0.513$. The first correction alone gives $F=0.51$; the next term brings it to 0.40. Direct integration gives 0.395, or 9.2 mV. Here the expansion is outside its safe range, and the first correction by itself is a poor guide.

With both sides enlarged 10, 100 and 1000 times at fixed $d=5.13$ nm, the formula gives 0.837, 0.973 and 0.996. These agree with direct integration to the digits shown. The loss is an edge effect of first order in $d/L$, and the logarithm makes it fall somewhat more slowly than $1/L$. The logarithm needs an unbounded medium below the charge. In the layered stack of the example the back gate cuts off the $1/r^3$ tail, and for sides well beyond the stack thickness the loss falls as $1/L$: for the high-permittivity film and $W=2L$ it tends to about $7\ \mathrm{nm}/L$.

The two films have the same EOT and the same plate value. Their edge losses differ here largely because the medium below the charge was given the permittivity of the film in each case. For a film on a half-space of permittivity $\kappa_b$, the response at lateral wavevector $k$ is $1/[\varepsilon_0k(\kappa\coth kd+\kappa_b)]\simeq(d/\varepsilon_0\kappa)(1-\kappa_b dk/\kappa)$. The coefficient of the logarithmic loss is therefore set by $\kappa_b d/\kappa=\kappa_b\,\mathrm{EOT}/3.9$, which equals $d$ only for $\kappa_b=\kappa$; the thickness $d$ still enters the remaining edge terms. With $\kappa_b=12$ under both films the fractions for 10 nm by 20 nm are 0.555 and 0.466. For the layered stack of the example under a wide gate, averaged in the electron plane, they are 0.58 and 0.49, or 13.5 and 11.3 mV of gate voltage, which is the mean potential in that plane divided by $\alpha$. These values are for an empty channel. Channel electrons screen the trap and shorten the lateral spreading, so, unlike the plate value, the corrected shift depends on the density chosen for threshold. With linear local screening by one band of mass $0.3\,m_e$ extending under the wide gate, the two shifts become 14.2 and 12.0 mV at $10^{11}$ cm$^{-2}$, 16.8 and 14.6 mV at $10^{12}$ cm$^{-2}$, and 18.8 and 16.6 mV at $10^{13}$ cm$^{-2}$.

## Scaling with area

In the plate regime at fixed EOT, one electron gives a shift proportional to $1/A$:

- 5 nm by 10 nm: 92.8 mV
- 10 nm by 20 nm: 23.2 mV
- 20 nm by 40 nm: 5.80 mV
- 100 nm by 200 nm: 0.232 mV

The shift equals $kT/e$ at 300 K for an area of 179 nm², and 1 mV for 4640 nm².

The edge loss weakens this scaling. For the high-permittivity film, going from 10 nm by 20 nm to 100 nm by 200 nm raises the area 100 times. Under a wide gate the mean shift falls by $100\times0.395/0.837=47$ times. For a gate that covers only $L\times W$, in the same uniform medium with the reference potential at infinity, the fractions are about 0.75 and 0.93 and the factor is about 80.

The opposite limit shows where this leads. If $L$ and $W$ are much smaller than $d$, the image is far away and $g\simeq1/r-1/(2d)$. At fixed aspect ratio the mean of $1/r$ over the rectangle is a pure number divided by $\sqrt A$. Under a wide gate the leading shift is then proportional to $A^{-1/2}$ and no longer depends on $d$. This is a property of the wide gate. A gate of size $L\times W$ couples to the channel only with a strength of order $\sqrt A/d$ in this limit, so the gate voltage that restores the mean potential is again proportional to $d/A$, at about 0.6 of the plate value for $W=2L$. For 5 nm by 10 nm the fraction is 0.25 under a wide gate and about 0.68 under the small one. The plate value in the first line of the list must therefore not be trusted for a film 5 nm thick.

### Many random traps

A different question is how much threshold varies between devices with a fixed mean trap density $n_t$. If traps fall independently, the number $N$ in a device has a Poisson distribution, with mean and variance both $n_tA$. In the plate model the shift is $Ne/(CA)$. Its mean, $en_t/C$, does not depend on area, and its standard deviation is

$$
\sigma_V=\frac{e}{CA}\sqrt{n_tA}=\frac eC\sqrt{\frac{n_t}{A}} .
$$

For $n_t=5\times10^{11}$ cm$^{-2}$ the example device holds one trap on average, and $\sigma_V=23.2$ mV. Doubling both sides halves it to 11.6 mV, whereas the one-electron shift falls to a quarter. Traps scattered at random over a large field and counted device by device gave 23.22 and 11.61 mV; this tests the counting statistics only. With lateral spreading the weight of a trap depends on its position. For point traps over the whole interface of the layered stack, under a wide gate and with the high-permittivity film, the gate voltage that restores the mean potential has a standard deviation of about 13 mV for 10 nm by 20 nm and 8.7 mV for doubled sides when the channel is empty, and about 18 and 10 mV with linear screening at $10^{13}$ cm$^{-2}$. At this size it is smaller than the plate value and does not halve.

## Limits of the estimate

**A real electron is not a sheet.** With $K=369$ mV nm for SiO$_2$, the potential 2 nm from a point electron is $369\times(0.500-0.354)=54$ mV; at 5 nm it is 5.3 mV. For the high-permittivity film the values are 29 and 8.1 mV. These hold for one uniform permittivity; in the electron plane of the layered stack they become 53 and 12 mV for SiO$_2$, and 38 and 12 mV for the thicker film. The channel is therefore disturbed locally, and the current depends on where the electron sits.

Even the mean density is not governed by the mean potential. For a dilute channel with local Boltzmann occupation, the gate voltage that restores the mean density is

$$
\delta=-\frac{kT}{e}\ln\left\langle e^{-e\varphi/kT}\right\rangle\le\langle\varphi\rangle .
$$

The inequality holds because the exponential is convex. In this model the mean potential is thus an upper bound on the shift defined by mean density. The bound does not carry over to a shift defined by current, because the current must pass the trap. Take a point electron at the centre of the layered stack with the thicker film under a wide gate, a local conductivity proportional to the Boltzmann factor, and no screening by source and drain. The mean potential corresponds to 14.5 mV of gate voltage. The shift at fixed current is 12.7 mV for a channel 10 nm long and 20 nm wide, but 15.6 mV for one 20 nm long and 10 nm wide. With a parabolic barrier of 0.2 eV along the channel these become 15 and 25 mV, the second above the plate value.

**Tunnelling and field.** For a rectangular barrier of height $B$ and mass $m$, the wave decays as $e^{-qx}$ with $q=\sqrt{2mB}/\hbar$, so the transmission factor is roughly $e^{-2qd}$. Rough parameters of 3.0 eV and $0.4\,m_e$ give $1.3\times10^{-5}$ for 1 nm of SiO$_2$. With 1.5 eV and $0.2\,m_e$ the 5.13 nm film gives $3\times10^{-13}$. These are zero-field values. At a drop of 0.5 V the fields are 5.0 and 0.97 MV/cm, and the tilted barriers raise the factors to about $2\times10^{-5}$ and $4\times10^{-12}$. The thicker film suppresses leakage in this estimate, at the price of more lateral spreading. In the plate model, at fixed channel density, the trapped electron changes the field in the thicker film by 0.045 MV/cm.

**Beside a real device.** An EOT near 1 nm is typical of strongly scaled transistors, and a trap density of $5\times10^{11}$ cm$^{-2}$ is a plausible rough value for an oxide interface. A 10 nm gate is far shorter than is usual for SnO$_2$ transistors, so the example is a scaling limit and not a description of a common device. The assumption of vertical field lines fails at this size: in the wide-gate model, lateral spreading moves 23 mV to about 17 mV for thin SiO$_2$ and about 9 mV for the thicker film. These two values depend strongly on the model. The layered permittivities of the example give 13.5 and 11.3 mV under a wide gate with an empty channel, and more when channel electrons screen the trap, and a gate of only 10 nm by 20 nm in the uniform medium gives about 21 and 17 mV. Source and drain electrodes are not included. For a 10 nm device, 23 mV is a plate estimate of the scale, not a general upper bound on a shift defined by current, and a prediction needs the three-dimensional electrostatics.

## Computed results

```
gate length, width: 10, 20 nm
gate area: 200 nm^2; EOT: 1.0 nm
capacitance per area: 3.453 uF/cm^2
gate capacitance: 6.906 aF
one-electron sheet density: 5.00e+11 cm^-2
threshold shift, formula: 23.20 mV
threshold shift, Poisson solution: 23.20 mV
SnO2 mass (rough): 0.3 m_e; kappa (rough): 12
SnO2 thickness: 2.0 nm; back SiO2: 20 nm
high-k kappa: 20; physical thickness: 5.13 nm
threshold electron density: 1.0e+11 cm^-2
mean channel electrons at threshold: 0.20
temperature: 300 K; kT/e: 25.85 mV
gate coupling at low density: 0.939
density factor, dilute limit: 0.431
density factor, at threshold density: 0.487
shift, trap at half insulator depth: 11.60 mV
shift, trap 1/8 of depth from gate: 2.90 mV
shift, trap at 0.7 of EOT in mixed stack: 16.24 mV
shift, trap at rear of channel: 30.25 mV
random trap density: 5.0e+11 cm^-2
mean traps in example device: 1.00
5 x 10 nm: one electron 92.796 mV, random sigma 46.40 mV
10 x 20 nm: one electron 23.199 mV, random sigma 23.20 mV
20 x 40 nm: one electron 5.800 mV, random sigma 11.60 mV
100 x 200 nm: one electron 0.232 mV, random sigma 2.32 mV
sampled sigma, sides times 1: 23.22 mV
sampled sigma, sides times 2: 11.61 mV
sampled sigma, sides times 4: 5.81 mV
area for a 1 mV one-electron shift: 4640 nm^2
area for a kT/e shift: 179 nm^2
mean with lateral spreading, 1 nm SiO2: 17.27 mV
same, as fraction of plate value: 0.744
mean with lateral spreading, high-k: 9.16 mV
high-k fraction of plate value, sides times 1: 0.395
high-k fraction of plate value, sides times 10: 0.837
high-k fraction of plate value, sides times 100: 0.973
high-k fraction of plate value, sides times 1000: 0.996
point-electron potential size at 2 nm, 1 nm SiO2: 54.1 mV
point-electron potential size at 5 nm, 1 nm SiO2: 5.3 mV
point-electron potential size at 2 nm, high-k: 29.1 mV
point-electron potential size at 5 nm, high-k: 8.1 mV
tunnelling factor, 1 nm SiO2 (3.0 eV, 0.4 m_e, rough): 1.3e-05
tunnelling factor, high-k (1.5 eV, 0.2 m_e, rough): 3.2e-13
field change in high-k from one electron: 0.045 MV/cm
field in high-k at 0.5 V drop: 0.97 MV/cm
field in 1 nm SiO2 at 0.5 V drop: 5.00 MV/cm
```
